# Polariton Frequencies of a Charged Oscillator in Coulomb Gauge: a program that tests the result

```python
"""
Charged harmonic oscillator coupled to one cavity mode, Coulomb gauge, dipole limit.

Result under test: with the A^2 term kept, the polariton frequencies obey
    Omega_plus * Omega_minus = omega0 * omega_c
    Omega_plus^2 + Omega_minus^2 = omega0^2 + omega_c^2 + omega_p^2
so the lower one falls with coupling but stays positive. Without A^2 it reaches
zero at omega_p = omega_c, and the energy has no lower bound beyond that.

Symbols: w0 = oscillator frequency, wc = mode frequency,
wp = sqrt(4 pi e^2 / (m V)) = coupling frequency, V = mode volume.
X, Pi = mass-scaled position and canonical momentum of the charge;
Q, P = mode coordinate and momentum. Frequencies are given as hbar*omega in eV,
and in the numerical work hbar = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const


def energy(state, w0, wc, wp, keep_a2=True):
    """Classical energy from minimal coupling; state = (X, Q, Pi, P)."""
    X, Q, Pi, P = state
    kinetic = 0.5 * (Pi - wp * Q) ** 2
    if not keep_a2:
        kinetic -= 0.5 * wp**2 * Q**2
    return kinetic + 0.5 * w0**2 * X**2 + 0.5 * (P**2 + wc**2 * Q**2)


def hessian(*args):
    """Second derivatives of the quadratic energy, from its values alone."""
    unit = np.eye(4)
    return np.array([[energy(a + b, *args) - energy(a, *args) - energy(b, *args)
                      for b in unit] for a in unit])


def squared_frequencies(*args):
    """Squared normal frequencies from Hamilton's equations, ascending."""
    zero, one = np.zeros((2, 2)), np.eye(2)
    flow = np.block([[zero, one], [-one, zero]]) @ hessian(*args)
    values = np.sort(np.linalg.eigvals(-flow @ flow).real)
    return values[[0, 2]]          # each value occurs twice


def polaritons(w0, wc, wp):
    """Closed form with A^2 kept: lower, upper."""
    total = np.sqrt((w0 + wc) ** 2 + wp**2)
    split = np.sqrt((w0 - wc) ** 2 + wp**2)
    return np.array([total - split, total + split]) / 2


def squares_without_a2(w0, wc, wp):
    """Closed form of the squared frequencies when A^2 is dropped."""
    root = np.sqrt((w0**2 - wc**2) ** 2 + 4 * w0**2 * wp**2)
    return np.array([w0**2 + wc**2 - root, w0**2 + wc**2 + root]) / 2


def mixing_angle(w0, wc, wp):
    return 0.5 * np.arctan2(2 * w0 * wp, wc**2 + wp**2 - w0**2)


def oscillator_matrices(w, n):
    """Coordinate, momentum and their squares, projected on n number states."""
    lower = np.diag(np.sqrt(np.arange(1, n + 2)), 1)
    q = (lower + lower.T) / np.sqrt(2 * w)
    p = -1j * np.sqrt(w / 2) * (lower - lower.T)
    return [matrix[:n, :n] for matrix in (q, p, q @ q, p @ p)]


def quantum_hamiltonian(w0, wc, wp, n, keep_a2=True):
    """Number-state matrix of H, ordered as (matter, photon)."""
    _, Pi, X2, Pi2 = oscillator_matrices(w0, n)
    Q, _, Q2, P2 = oscillator_matrices(wc, n)
    one = np.eye(n)
    H = np.kron(Pi2 / 2 + w0**2 * X2 / 2, one)
    H = H + np.kron(one, P2 / 2 + wc**2 * Q2 / 2) - wp * np.kron(Pi, Q)
    if keep_a2:
        H = H + wp**2 / 2 * np.kron(one, Q2)
    return H


def ladder_levels(frequencies, count):
    """Lowest energies of two independent oscillators."""
    low, high = frequencies
    return np.sort([(i + 0.5) * low + (j + 0.5) * high
                    for i in range(12) for j in range(12)])[:count]


# Field energy of an explicit mode of a cubic box, charge at the centre.
y, z, L, c_, Qs, Ps = sp.symbols("y z L c Q P", positive=True)
shape = sp.sin(sp.pi * y / L) * sp.sin(sp.pi * z / L)
assert shape.subs({y: L / 2, z: L / 2}) == 1


def box_integral(f):
    return L * sp.integrate(sp.integrate(sp.expand(f), (y, 0, L)), (z, 0, L))


volume = box_integral(shape**2)
A_field = c_ * sp.sqrt(4 * sp.pi / volume) * Qs * shape
E_field = -sp.sqrt(4 * sp.pi / volume) * Ps * shape
B_squared = sp.diff(A_field, z) ** 2 + sp.diff(A_field, y) ** 2
field_energy = box_integral(E_field**2 + B_squared) / (8 * sp.pi)
mode_w = sp.sqrt(2) * sp.pi * c_ / L
assert sp.simplify(field_energy - (Ps**2 + mode_w**2 * Qs**2) / 2) == 0

# Frequencies, product, sum, rotation and static stiffness for random parameters.
rng = np.random.default_rng(4)
largest_product_error = 0.0
for _ in range(200):
    a, b = rng.uniform(0.5, 3.0, 2)
    k = rng.uniform(0.01, 10.0)
    squares = squared_frequencies(a, b, k)
    assert squares[0] > 0
    low, high = np.sqrt(squares)
    assert np.allclose([low, high], polaritons(a, b, k), rtol=1e-7)
    error = abs(low * high / (a * b) - 1)
    largest_product_error = max(largest_product_error, error)
    assert np.isclose(low**2 + high**2, a**2 + b**2 + k**2, rtol=1e-9)
    assert low < min(a, b) and high > max(a, b)
    bare = squared_frequencies(a, b, k, False)
    assert np.allclose(bare, squares_without_a2(a, b, k), rtol=1e-7, atol=1e-8)
    assert (bare[0] < 0) == (k > b)
    stiffness = np.array([[a**2, -a * k], [-a * k, b**2 + k**2]])
    vector = np.linalg.eigh(stiffness)[1][:, 0]
    angle = np.arctan2(abs(vector[1]), abs(vector[0]))
    assert vector[0] * vector[1] > 0
    assert np.isclose(angle, mixing_angle(a, b, k), atol=1e-8)
    static = 1 / np.linalg.inv(hessian(a, b, k))[1, 1]
    static_bare = 1 / np.linalg.inv(hessian(a, b, k, False))[1, 1]
    assert np.isclose(static, b**2, rtol=1e-8)
    assert np.isclose(static_bare, b**2 - k**2, rtol=1e-7, atol=1e-8)
assert largest_product_error < 1e-7

# Model parameters, eV.
w0, wc, wp = 2.0, 1.5, 1.0
wp_strong = 2.0

# Steady fall of the lower polariton and its strong-coupling limit.
scan = [squared_frequencies(w0, wc, k)[0] for k in np.linspace(0.05, 10, 60)]
assert np.all(np.diff(scan) < 0) and scan[-1] > 0
far = 200.0
limit_ratio = np.sqrt(squared_frequencies(w0, wc, far)[0]) * far / (w0 * wc)
assert abs(limit_ratio - 1) < 1e-3
assert abs(squared_frequencies(w0, wc, wc, False)[0]) < 1e-9

# Quantum spectrum in a number-state basis, and the ladder coupling constants.
n = 26
H = quantum_hamiltonian(w0, wc, wp, n)
g = wp / 2 * np.sqrt(w0 / wc)
D = wp**2 / (4 * wc)
assert np.isclose(abs(H[n, 1]), g)
assert np.isclose(H[0, 2].real, np.sqrt(2) * D)
assert np.isclose(D, g**2 / w0)
g_soft = np.sqrt(w0 * wc) / 2
assert abs(squared_frequencies(w0, wc, 2 * g_soft * np.sqrt(wc / w0), False)[0]) < 1e-9
levels = np.linalg.eigvalsh(H)[:6]
low, high = polaritons(w0, wc, wp)
assert np.allclose(levels, ladder_levels((low, high), 6), atol=1e-6)
levels_bare = np.linalg.eigvalsh(quantum_hamiltonian(w0, wc, wp, n, False))[:4]
bare_modes = np.sqrt(squares_without_a2(w0, wc, wp))
assert np.allclose(levels_bare, ladder_levels(bare_modes, 4), atol=1e-6)

# Past the false softening point: collapse without A^2, convergence with it.
sizes = (10, 18, 26)
ground = {keep: [np.linalg.eigvalsh(
    quantum_hamiltonian(w0, wc, wp_strong, size, keep))[0] for size in sizes]
    for keep in (True, False)}
assert abs(ground[True][2] - ground[True][1]) < 1e-6
assert np.isclose(ground[True][2], polaritons(w0, wc, wp_strong).sum() / 2, atol=1e-6)
assert np.all(np.diff(ground[False]) < -0.5)


def mode_volume_nm3(coupling_ev):
    """Mode volume for one electron, worked out in Gaussian units."""
    charge_esu = const.e * const.c * 10
    mass_gram = const.m_e * 1e3
    omega = coupling_ev * const.e / const.hbar
    return 4 * np.pi * charge_esu**2 / (mass_gram * omega**2) * 1e21


omega_si = wp * const.e / const.hbar
volume_si = const.e**2 / (const.epsilon_0 * const.m_e * omega_si**2) * 1e27
assert np.isclose(mode_volume_nm3(wp), volume_si, rtol=1e-7)
size_nm = np.sqrt(const.hbar**2 / (2 * const.m_e * w0 * const.e)) * 1e9
to_rad = const.e / const.hbar / 1e15

print("MODEL PARAMETERS (one electron)")
print(f"hbar omega0 = {w0:.2f} eV")
print(f"hbar omega_c = {wc:.2f} eV")
print(f"hbar omega_p, main case = {wp:.2f} eV")
print(f"mode volume V = {mode_volume_nm3(wp):.3f} nm^3")
print(f"cube root of V = {mode_volume_nm3(wp)**(1/3):.3f} nm")
print(f"rms x of uncoupled oscillator = {size_nm:.3f} nm")
print("MAIN CASE, A^2 KEPT")
print(f"K11 = {w0**2:.4f} eV^2")
print(f"K12 = {-w0*wp:.4f} eV^2")
print(f"K22 = {wc**2+wp**2:.4f} eV^2")
print(f"det K = {w0**2*(wc**2+wp**2)-(w0*wp)**2:.4f} eV^4")
print(f"rotation angle theta = {np.degrees(mixing_angle(w0, wc, wp)):.2f} degrees")
print(f"sqrt((w0+wc)^2+wp^2) = {low+high:.4f} eV")
print(f"sqrt((w0-wc)^2+wp^2) = {high-low:.4f} eV")
print(f"lower polariton = {low:.4f} eV = {low*to_rad:.4f} x 10^15 rad/s")
print(f"upper polariton = {high:.4f} eV = {high*to_rad:.4f} x 10^15 rad/s")
print(f"product of polaritons = {low*high:.4f} eV^2")
print(f"omega0 times omega_c = {w0*wc:.4f} eV^2")
print(f"sum of squares = {low**2+high**2:.4f} eV^2")
print(f"zero-point energy, formula = {(low+high)/2:.6f} eV")
print(f"zero-point energy, number states = {levels[0]:.6f} eV")
print(f"zero-point energy, uncoupled = {(w0+wc)/2:.6f} eV")
print(f"first excitation, number states = {levels[1]-levels[0]:.6f} eV")
print(f"hbar g = {g:.4f} eV")
print(f"hbar D = {D:.4f} eV")
print(f"hbar g at false softening = {g_soft:.4f} eV")
print("MAIN CASE, A^2 DROPPED")
print(f"lower frequency = {bare_modes[0]:.4f} eV")
print(f"upper frequency = {bare_modes[1]:.4f} eV")
print(f"product = {bare_modes.prod():.4f} eV^2")
print("TABLE: wp (eV), V (nm^3), lower (eV), upper (eV), product (eV^2),")
print("       lower squared frequency without A^2 (eV^2)")
for k in (0.5, 1.0, 1.5, 2.0, 5.0):
    lo, up = np.sqrt(squared_frequencies(w0, wc, k))
    bare_square = round(squared_frequencies(w0, wc, k, False)[0], 4) + 0.0
    print(f"{k:.1f}  {mode_volume_nm3(k):.3f}  {lo:.4f}  {up:.4f}  "
          f"{lo*up:.4f}  {bare_square:.4f}")
print(f"GROUND ENERGY AT hbar omega_p = {wp_strong:.1f} eV, growing basis")
for i, size in enumerate(sizes):
    print(f"{size} states each: with A^2 {ground[True][i]:.6f} eV, "
          f"without {ground[False][i]:.4f} eV")
print("CHECKS")
print(f"largest relative product error, 200 random cases = {largest_product_error:.1e}")
print(f"lower*wp/(w0*wc) at hbar omega_p = {far:.0f} eV: {limit_ratio:.5f}")
print("PASS")
```

Running it gives:

```
MODEL PARAMETERS (one electron)
hbar omega0 = 2.00 eV
hbar omega_c = 1.50 eV
hbar omega_p, main case = 1.00 eV
mode volume V = 1.379 nm^3
cube root of V = 1.113 nm
rms x of uncoupled oscillator = 0.138 nm
MAIN CASE, A^2 KEPT
K11 = 4.0000 eV^2
K12 = -2.0000 eV^2
K22 = 3.2500 eV^2
det K = 9.0000 eV^4
rotation angle theta = 50.31 degrees
sqrt((w0+wc)^2+wp^2) = 3.6401 eV
sqrt((w0-wc)^2+wp^2) = 1.1180 eV
lower polariton = 1.2610 eV = 1.9158 x 10^15 rad/s
upper polariton = 2.3790 eV = 3.6144 x 10^15 rad/s
product of polaritons = 3.0000 eV^2
omega0 times omega_c = 3.0000 eV^2
sum of squares = 7.2500 eV^2
zero-point energy, formula = 1.820027 eV
zero-point energy, number states = 1.820027 eV
zero-point energy, uncoupled = 1.750000 eV
first excitation, number states = 1.261010 eV
hbar g = 0.5774 eV
hbar D = 0.1667 eV
hbar g at false softening = 0.8660 eV
MAIN CASE, A^2 DROPPED
lower frequency = 0.9706 eV
upper frequency = 2.3039 eV
product = 2.2361 eV^2
TABLE: wp (eV), V (nm^3), lower (eV), upper (eV), product (eV^2),
       lower squared frequency without A^2 (eV^2)
0.5  5.515  1.4142  2.1213  3.0000  1.7962
1.0  1.379  1.2610  2.3790  3.0000  0.9420
1.5  0.613  1.1134  2.6945  3.0000  0.0000
2.0  0.345  0.9848  3.0463  3.0000  -0.9696
5.0  0.055  0.5392  5.5641  3.0000  -6.9132
GROUND ENERGY AT hbar omega_p = 2.0 eV, growing basis
10 states each: with A^2 2.015566 eV, without -3.3842 eV
18 states each: with A^2 2.015564 eV, without -10.3361 eV
26 states each: with A^2 2.015564 eV, without -17.8404 eV
CHECKS
largest relative product error, 200 random cases = 2.4e-12
lower*wp/(w0*wc) at hbar omega_p = 200 eV: 0.99992
PASS
```
